# Regularizing the finite-basis optimized effective potential, tested on beryllium: test program

```python
# Regularised exchange-only basis-set OEP for Be (atomic units, s Gaussians).
# v_s = -Z/r + (1-1/N) v_H[rho_HF] + v_b, v_b = sum_t b_t exp(-gam_t r^2).
# E = HF-form energy of KS orbitals; aufbau and gap refer to the s levels only;
# penalty Pn = int|grad v_b|^2 = c.c
# (c = coefficients whitened with the gradient metric); Omega = E + lam*Pn.
# X = minus the KS response matrix, r = right side of X c = r, H = Hessian of E.
# Under test: grad E = X c - r; rank X <= pairs; c = sum x/(x+2lam) (u.r/x) u;
# dE/dlam = -lam dPn/dlam; L-curve (ln(E-E0), ln Pn) slope -1/R with
# R = lam Pn/(E-E0) and closed-form curvature kappa; truncated solutions lie
# above the L-curve. eta = density-weighted rms deviation of v_x from the
# lam=1e-6 reference in the larger orbital basis (constant removed).
import numpy as np
from scipy.linalg import eigh
from scipy.special import erf
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
Z, NEL, o, pi = 4.0, 4, 2, np.pi
gam = 0.05*2.0**np.arange(16); m = len(gam)
sgrid = np.linspace(np.log(1e-6), np.log(30.0), 1500)
r = np.exp(sgrid); w = 4*pi*r**3*(sgrid[1]-sgrid[0])
pg = gam[:, None]+gam[None]
Sgrad = 6*np.outer(gam, gam)*pi**1.5/pg**2.5
dn = 1/np.sqrt(np.diag(Sgrad))
Linv = np.linalg.inv(np.linalg.cholesky(Sgrad*np.outer(dn, dn)))*dn[None]
Ovl_c = Linv@((pi/pg)**1.5)@Linv.T; Ovl_c = (Ovl_c+Ovl_c.T)/2
graw = np.exp(-gam[:, None]*r**2); ggrid = Linv@graw
dgraw = -2*gam[:, None]*r*graw
assert np.abs(((dgraw*w)@dgraw.T-Sgrad)*np.outer(dn, dn)).max() < 1e-9

class Atom:
    def __init__(s, a):
        n = s.n = len(a); N = (2*a/pi)**0.75; NN = np.outer(N, N)
        p = a[:, None]+a[None]; S = NN*(pi/p)**1.5
        hao = 3*np.outer(a, a)/p*S-Z*NN*2*pi/p
        P4, Q4 = p[:, :, None, None], p[None, None]
        eri = NN[:, :, None, None]*NN[None, None]*2*pi**2.5/(P4*Q4*np.sqrt(P4+Q4))
        s.J = eri.reshape(n*n, n*n)
        s.K = eri.transpose(0, 2, 1, 3).reshape(n*n, n*n); s.G = 2*s.J-s.K
        e, V = eigh(S); s.X = V@np.diag(e**-0.5)@V.T
        s.hc = s.X@hao@s.X; s.hc = (s.hc+s.hc.T)/2
        s.gao = NN[None]*(pi/(p[None]+gam[:, None, None]))**1.5
        g = s.X@np.tensordot(Linv, s.gao, 1)@s.X; s.g = (g+g.swapaxes(1, 2))/2
        pf, nf = p.reshape(-1, 1), NN.reshape(-1, 1)
        s.prod = nf*np.exp(-pf*r**2); s.rdprod = -2*pf*r**2*s.prod
        s.hart = nf*(pi/pf)**1.5*erf(np.sqrt(pf)*r)/r
        C = eigh(s.hc)[1]; P = C[:, :o]@C[:, :o].T
        for _ in range(300):
            e, C = eigh(s.hc+s.two(P, s.G)); Pn = C[:, :o]@C[:, :o].T
            P = (P+Pn)/2
        s.Phf, s.Chf, s.ehf = Pn, C, e; s.Ehf = s.energy(Pn)
        s.h0 = s.hc+(1-1/NEL)*2*s.two(Pn, s.J)
    def two(s, P, M):
        D = s.X@P@s.X
        out = s.X@(D.reshape(-1, s.n**2)@M.T).reshape(P.shape)@s.X
        return (out+out.swapaxes(-1, -2))/2
    def energy(s, P):
        return np.sum(P*(2*s.hc+s.two(P, s.G)))
    def grid(s, P, kern):
        return 2*(s.X@P@s.X).ravel()@kern
    def vx(s, c, P):
        return s.grid((1-1/NEL)*s.Phf-P, s.hart)+c@ggrid
    def virial(s, c, P):
        ex = -np.sum(P*s.two(P, s.K))
        return ex, np.sum(w*s.vx(c, P)*s.grid(P, 3*s.prod+s.rdprod))
    def state(s, c, full=True):
        e, C = eigh(s.h0+np.tensordot(c, s.g, 1)); P = C[:, :o]@C[:, :o].T
        G = s.two(P, s.G)
        d = dict(E=np.sum(P*(2*s.hc+G)), P=P, eps=e, gap=e[o]-e[o-1])
        if not full:
            return d
        F = C.T@(s.hc+G)@C; g = C.T@s.g@C; D = e[None, o:]-e[:o, None]
        gov = g[:, :o, o:]; k = gov/D
        d['gov'] = gov.reshape(m, -1)
        d['grad'] = -4*np.einsum('tia,ia->t', k, F[:o, o:])
        d['X'] = 4*np.einsum('tia,uia->tu', k, gov)
        d['r'] = 4*np.einsum('tia,ia->t', k, (F-C.T@s.h0@C)[:o, o:])
        P1 = np.zeros_like(g); P1[:, :o, o:] = -k; P1 = P1+P1.swapaxes(1, 2)
        A = P1[:, None]@P1[None]; A = A+A.swapaxes(0, 1)
        B = g[:, None]@P1[None]; B = B-B.swapaxes(2, 3); B = B+B.swapaxes(0, 1)
        t = (-np.einsum('tuij,ij->tu', A[:, :, :o, :o], F[:o, :o])
             + np.einsum('tuab,ab->tu', A[:, :, o:, o:], F[o:, o:])
             + 2*np.einsum('tuia,ia->tu', B[:, :, :o, o:], F[:o, o:]/D))
        Po = C@P1@C.T
        H = 2*t+2*np.einsum('tpq,upq->tu', Po, s.two(Po, s.G))
        d['H'] = (H+H.T)/2
        return d

def newton(at, lam, c, U=None, tol=1e-14):
    U = np.eye(m) if U is None else U
    c = U@(U.T@c)
    for _ in range(80):
        st = at.state(c); full = st['grad']+2*lam*c; g = U.T@full
        ev, V = eigh(U.T@st['H']@U+2*lam*np.eye(U.shape[1]))
        d = -U@(V@((V.T@g)/np.maximum(abs(ev), 1e-13))); dec = -full@d
        if dec < tol and ev[0] > 0:
            return c+d, at.state(c+d), True
        d *= min(1.0, max(1.0, np.linalg.norm(c))/np.linalg.norm(d))
        t = 1.0
        if dec > 1e3*tol:
            om = st['E']+lam*c@c
            while (at.state(c+t*d, False)['E']+lam*(c+t*d)@(c+t*d)
                   > om+1e-4*t*(full@d)):
                t /= 2
                if t < 1e-6:
                    return c, st, False
        c = c+t*d
    return c, st, False

def curve(lam, dE, Pn, dP):
    xd, yd, sl = -lam**2*dP/dE, lam*dP/Pn, -dE/(lam*Pn)
    return -1/sl, sl*(xd-yd-1)/(xd*(1+sl**2)**1.5)
def dpen(c, st, lam):
    return -4*c@np.linalg.solve(st['H']+2*lam*np.eye(m), c)
def choose(lam, dE, Pn, dP):
    R, ka = curve(lam, dE, Pn, dP)
    mx = [i for i in range(1, len(R)-1) if R[i] > R[i-1] and R[i] >= R[i+1]]
    assert mx
    j = mx[0]+1; k = j+1
    while k < len(R) and ka[k] > 0:
        k += 1
    return mx[0], j+int(np.argmax(ka[j:k])), R, ka

alpha = 0.06*3.3**np.arange(8); alpha_ref = 0.025*1.8**np.arange(24)
at, ref = Atom(alpha), Atom(alpha_ref); npair = o*(at.n-o)
mol = gto.M(atom='Be 0 0 0', basis={'Be': [[0, [x, 1.0]] for x in alpha]}, verbose=0)
mf = scf.RHF(mol); mf.init_guess = '1e'; mf.conv_tol = 1e-11
assert abs(mf.kernel()-at.Ehf) < 1e-8
assert np.abs((graw*w)@at.prod.T-at.gao.reshape(m, -1)).max() < 1e-9
UH = 0.5*np.sum(w*at.grid(at.Phf, at.prod)*at.grid(at.Phf, at.hart))
assert abs(UH-2*np.sum(at.Phf*at.two(at.Phf, at.J))) < 1e-8
print(f"orbital exps {alpha[0]:.3g}..{alpha[-1]:.5g} bohr^-2, n={at.n}, pairs={npair}")
print(f"potential exps {gam[0]:.3g}..{gam[-1]:.5g} bohr^-2, m={m}")
print(f"reference exps {alpha_ref[0]:.3g}..{alpha_ref[-1]:.5g} bohr^-2, n={ref.n}")
print(f"E_HF small {at.Ehf:.7f} Ha, reference {ref.Ehf:.7f} Ha")

# gradient, Hessian and response against finite differences
rng = np.random.default_rng(1)
unit = lambda v: v/np.linalg.norm(v)
c0 = 0.1*unit(rng.normal(size=m)); s0 = at.state(c0); h = 5e-3
for _ in range(4):
    d = unit(rng.normal(size=m))
    sp, sm = at.state(c0+h*d, False), at.state(c0-h*d, False)
    assert abs((sp['E']-sm['E'])/(2*h)-s0['grad']@d) < 1e-3*np.linalg.norm(s0['grad'])
    d2 = (sp['E']-2*s0['E']+sm['E'])/h**2
    assert abs(d2-d@s0['H']@d) < 2e-3*abs(d2)+1e-7
    drho = at.grid(sp['P']-sm['P'], at.prod)/(2*h)
    assert np.linalg.norm((ggrid*w)@drho+s0['X']@d) < 1e-3*np.linalg.norm(s0['X']@d)

# spectrum, null vectors and collapse to HF
z = np.zeros(m); sz = at.state(z); xS, US = eigh(sz['X']); xS, US = xS[::-1], US[:, ::-1]
assert abs(xS[npair:]).max() < 1e-13*xS[0]
print(f"b=0: E-E_HF {sz['E']-at.Ehf:.4e} Ha, gap {sz['gap']:.4f} Ha")
print("x_k, gradient metric, 1/(Ha bohr):")
for q in (0, 6):
    print("  "+" ".join(f"{x:.2e}" for x in xS[q:q+6]))
print(f"  largest |x_k| for k>{npair}: {abs(xS[npair:]).max():.1e}")
Ug = np.linalg.svd(sz['gov'])[0]
scale = lambda v: v*sz['gap']/4/np.linalg.norm(np.tensordot(v, at.g, 1), 2)
cn, ct = scale(Ug[:, -1]), scale(Ug[:, 0]); sn = at.state(cn, False)
dEn, dEt = sn['E']-sz['E'], at.state(ct, False)['E']-sz['E']
assert abs(dEn) < 1e-10 and abs(dEt) > 1e-6 and abs(sn['eps']-sz['eps']).max() > 1e-6
print(f"null vector: dE {dEn:.1e} Ha, max|dv| {abs(cn@ggrid).max():.3e} Ha, "
      f"dgap {sn['gap']-sz['gap']:.2e} Ha")
print(f"active vector, same matrix norm: dE {dEt:.2e} Ha")
Ah = (at.Chf.T@at.g@at.Chf)[:, :o, o:].reshape(m, -1).T
sv = np.linalg.svd(Ah, compute_uv=False); assert sv[-1] > 1e-12*sv[0]
cc = np.linalg.lstsq(Ah, -(at.Chf.T@at.h0@at.Chf)[:o, o:].ravel(), rcond=None)[0]
ec, Cc = eigh(at.h0+np.tensordot(cc, at.g, 1))
occ = np.sort(np.argsort(-np.sum((at.Chf[:, :o].T@Cc)**2, 0))[:o])
Pc = Cc[:, occ]@Cc[:, occ].T; assert abs(at.energy(Pc)-at.Ehf) < 1e-6
gapc = np.delete(ec, occ).min()-ec[occ].max()

# spectral filter against a minimisation that uses energies only
lt = 1e-2
cb = minimize(lambda c: at.state(c, False)['E']+lt*c@c, z, method='BFGS',
              jac='3-point', options=dict(gtol=1e-7)).x
sb = at.state(cb); xb, Ub = eigh(sb['X'])
assert np.linalg.norm(Ub@((Ub.T@sb['r'])/(xb+2*lt))-cb) < 1e-3*np.linalg.norm(cb)

# reference potential
c = z.copy(); rs = {}
for k in range(2, 15):
    c, st, ok = newton(ref, 10**(-k/2), c, tol=1e-11); assert ok
    rs[k] = (c, st)
cr, sr = rs[12]; vref = ref.vx(cr, sr['P']); wr = w*ref.grid(sr['P'], ref.prod)/NEL
def eta(v):
    dv = v-vref
    return np.sqrt(np.sum(wr*(dv-np.sum(wr*dv))**2))
ex, exv = ref.virial(cr, sr['P']); stab = eta(ref.vx(rs[14][0], rs[14][1]['P']))
assert abs(ex-exv) < 1e-2 and stab < 0.03 and sr['E'] > ref.Ehf
print(f"ref lam=1e-6: E-E_HF {sr['E']-ref.Ehf:.4e} Ha, Pn {cr@cr:.3f} Ha^2 bohr, "
      f"e_2s {sr['eps'][1]:.4f} Ha")
print(f"ref E_x {ex:.5f} Ha, virial E_x {exv:.5f} Ha, eta(1e-7 vs 1e-6) {stab:.4f} Ha")
print(f"collapse: E-E_HF {at.energy(Pc)-at.Ehf:.1e} Ha, Pn {cc@cc:.2e} Ha^2 bohr")
print(f"collapse: eta {eta(at.vx(cc, Pc)):.2e} Ha, gap {gapc:.3e} Ha, s_min/s_max {sv[-1]/sv[0]:.1e}")

# L-curve by continuation
c = z.copy(); sol = []
for k in range(81):
    lam = 10**(-k/8); c, st, ok = newton(at, lam, c)
    if not ok or st['gap'] < 0.02:
        break
    sol.append((lam, c, st))
lam = np.array([q[0] for q in sol]); E = np.array([q[2]['E'] for q in sol])
Pn = np.array([q[1]@q[1] for q in sol])
dP = np.array([dpen(q[1], q[2], q[0]) for q in sol])
et = np.array([eta(at.vx(q[1], q[2]['P'])) for q in sol])
assert lam[-1] < 1.01e-7 and E.min() > at.Ehf-1e-10
assert np.diff(E).max() < 1e-11 and (np.diff(Pn)/Pn[1:]).min() > -1e-4
assert np.linalg.norm(sol[16][1]-cb) < 1e-3*np.linalg.norm(cb)
i_s, i_c, R, ka = choose(lam, E-at.Ehf, Pn, dP)
for i in (24, 32):
    hs = 0.05; pts = [newton(at, lam[i]*np.exp(j*hs), sol[i][1]) for j in range(-2, 3)]
    Ej = np.array([q[1]['E'] for q in pts]); Pj = np.array([q[0]@q[0] for q in pts])
    D1 = lambda f: np.array([1, -8, 0, 8, -1])@f/(12*hs)
    D2 = lambda f: np.array([-1, 16, -30, 16, -1])@f/(12*hs**2)
    x, y = np.log(Ej-at.Ehf), np.log(Pj)
    assert abs(D1(Ej)+lam[i]*D1(Pj)) < 1e-3*abs(D1(Ej))
    assert abs(D1(Pj)-lam[i]*dP[i]) < 1e-3*abs(D1(Pj))
    assert abs(D1(y)/D1(x)+1/R[i]) < 1e-3/R[i]
    kfd = (D1(x)*D2(y)-D1(y)*D2(x))/(D1(x)**2+D1(y)**2)**1.5
    assert abs(kfd-ka[i]) < 1e-2*abs(ka[i])+1e-3
print("lam[1/(Ha bohr)] E-E_HF[Ha] Pn[Ha^2 bohr] R kappa eta[Ha]")
row = lambda i: (f"{lam[i]:.2e} {E[i]-at.Ehf:.4e} {Pn[i]:.4e} {R[i]:.3e} "
                 f"{ka[i]:.3e} {et[i]:.4f}")
for i in range(0, len(sol), 8):
    print(row(i))
i_b = int(np.argmin(et))
for name, i in (("slope ", i_s), ("corner", i_c), ("best  ", i_b), ("last  ", len(sol)-1)):
    print(name, row(i))
for name, i in (("slope ", i_s), ("corner", i_c)):
    a_, b_ = at.virial(sol[i][1], sol[i][2]['P'])
    print(f"{name} e_2s {sol[i][2]['eps'][1]:.4f} Ha, E_x {a_:.4f} Ha, virial E_x {b_:.4f} Ha")
j_s, j_c = choose(lam[:-1], E[:-1]-E[-1], Pn[:-1], dP[:-1])[:2]
print(f"with E0=E(last): lam_slope {lam[j_s]:.2e}, lam_corner {lam[j_c]:.2e} 1/(Ha bohr)")
assert ka[i_c] > 0 and et[i_c] < et[0] and et[-1] > 2*et[i_c]
assert eta(at.vx(cc, Pc)) > 5*et[i_c]

# truncation of response eigenvalues in two metrics
UO = eigh(sz['X'], Ovl_c)[1][:, ::-1]; tr = {}; sel = lam > 0.99e-7
for name, U in (("S", US), ("O", UO)):
    c = z.copy(); tr[name] = []
    for K in range(1, npair+1):
        c, st, ok = newton(at, 0.0, c, np.linalg.qr(U[:, :K])[0])
        if not ok or st['gap'] < 0.02:
            break
        tr[name].append((st['E'], c@c, eta(at.vx(c, st['P'])), c))
        assert np.all(st['E']+lam[sel]*(c@c) > (E+lam*Pn)[sel]-1e-10)
    assert len(tr[name]) >= 4 and np.diff([q[0] for q in tr[name]]).max() < 1e-11
assert max(abs(a_[0]-b_[0]) for a_, b_ in zip(tr["S"], tr["O"])) > 1e-6
print("K | gradient metric: E-E_HF[Ha] Pn[Ha^2 bohr] eta[Ha] | overlap metric: same")
fmt = lambda l, K: (f"{l[K][0]-at.Ehf:.3e} {l[K][1]:.3e} {l[K][2]:.4f}"
                    if K < len(l) else "none (series stopped)")
for K in range(min(npair, max(len(tr['S']), len(tr['O']))+1)):
    print(f"{K+1:2d} | {fmt(tr['S'], K)} | {fmt(tr['O'], K)}")
Km = max(1, min(int(np.sum(xS > 2*lam[i_c])), len(tr["S"]))); q = tr["S"][Km-1]
Peq = np.exp(np.interp(q[0], E[::-1], np.log(Pn[::-1])))
print(f"matched cut 2*lam_corner {2*lam[i_c]:.2e} 1/(Ha bohr): K={Km}")
print(f"Pn truncated {q[1]:.4f}, penalty at equal E {Peq:.4f} Ha^2 bohr")
c = q[3]
for _ in range(30):
    U = eigh(at.state(c)['X'])[1][:, -Km:]; cnew, st, ok = newton(at, 0.0, c, U)
    res = np.linalg.norm(cnew-c); c = cnew
print(f"self-consistent K={Km}: E-E_HF {st['E']-at.Ehf:.3e} Ha, Pn {c@c:.4f} Ha^2 bohr")
print(f"self-consistent: eta {eta(at.vx(c, st['P'])):.4f} Ha, last |dc| {res:.1e} Ha bohr^0.5")
print(f"corner: E {E[i_c]:.7f} Ha, E-E_HF {(E[i_c]-at.Ehf)*EV:.5f} eV, eta {et[i_c]*EV:.3f} eV")
print(f"matched truncation: E-E_HF {(q[0]-at.Ehf)*EV:.5f} eV, eta {q[2]*EV:.3f} eV")
print("finished without a failed check")
```

It prints:

```
orbital exps 0.06..255.71 bohr^-2, n=8, pairs=12
potential exps 0.05..1638.4 bohr^-2, m=16
reference exps 0.025..18587 bohr^-2, n=24
E_HF small -14.5628119 Ha, reference -14.5730116 Ha
b=0: E-E_HF 4.1350e-02 Ha, gap 0.3724 Ha
x_k, gradient metric, 1/(Ha bohr):
  4.10e-02 1.80e-02 3.81e-03 1.95e-03 5.65e-04 2.31e-04
  6.77e-05 3.52e-05 3.85e-08 1.97e-09 2.38e-10 2.92e-12
  largest |x_k| for k>12: 1.8e-18
null vector: dE -1.1e-14 Ha, max|dv| 1.543e+01 Ha, dgap 6.80e-03 Ha
active vector, same matrix norm: dE -2.83e-03 Ha
ref lam=1e-6: E-E_HF 5.9404e-04 Ha, Pn 8.676 Ha^2 bohr, e_2s -0.3154 Ha
ref E_x -2.66574 Ha, virial E_x -2.66556 Ha, eta(1e-7 vs 1e-6) 0.0014 Ha
collapse: E-E_HF 7.1e-15 Ha, Pn 5.74e+05 Ha^2 bohr
collapse: eta 2.11e+01 Ha, gap -2.323e+00 Ha, s_min/s_max 3.9e-05
lam[1/(Ha bohr)] E-E_HF[Ha] Pn[Ha^2 bohr] R kappa eta[Ha]
1.00e+00 4.0568e-02 3.8875e-04 9.583e-03 -4.835e-03 0.3836
1.00e-01 3.4464e-02 3.2790e-02 9.514e-02 -5.114e-02 0.3543
1.00e-02 1.1953e-02 9.7161e-01 8.128e-01 -3.061e-01 0.2016
1.00e-03 1.6276e-03 3.6864e+00 2.265e+00 -9.724e-03 0.0550
1.00e-04 5.7713e-04 6.6072e+00 1.145e+00 3.339e-01 0.0166
1.00e-05 2.3549e-04 1.7323e+01 7.356e-01 4.496e-01 0.0630
1.00e-06 1.9332e-04 2.6681e+01 1.380e-01 8.500e-01 0.0797
1.00e-07 1.7581e-04 1.1663e+02 6.634e-02 -2.257e-02 0.2475
slope  1.00e-03 1.6276e-03 3.6864e+00 2.265e+00 -9.724e-03 0.0550
corner 2.37e-06 1.9757e-04 2.3995e+01 2.880e-01 1.553e+00 0.0815
best   7.50e-05 5.1821e-04 7.2894e+00 1.055e+00 2.282e-01 0.0166
last   1.78e-08 1.3218e-04 1.3833e+03 1.861e-01 -6.965e-02 1.0488
slope  e_2s -0.3108 Ha, E_x -2.6519 Ha, virial E_x -2.5647 Ha
corner e_2s -0.2494 Ha, E_x -2.6641 Ha, virial E_x -2.6654 Ha
with E0=E(last): lam_slope 7.50e-04, lam_corner 1.78e-04 1/(Ha bohr)
K | gradient metric: E-E_HF[Ha] Pn[Ha^2 bohr] eta[Ha] | overlap metric: same
 1 | 4.065e-02 2.707e-02 0.4145 | 2.215e-02 3.962e+00 0.2288
 2 | 3.711e-03 3.563e+00 0.0781 | 1.997e-02 4.523e+00 0.1698
 3 | 2.068e-03 4.426e+00 0.1056 | 1.936e-02 5.628e+00 0.1503
 4 | 8.560e-04 5.789e+00 0.0474 | 1.931e-02 3.435e+00 0.1181
 5 | 8.276e-04 5.930e+00 0.0407 | 1.205e-03 1.112e+01 0.1270
 6 | 7.657e-04 6.441e+00 0.0522 | 7.719e-04 6.741e+00 0.0556
 7 | 2.792e-04 2.180e+01 0.1216 | 7.251e-04 7.183e+00 0.0482
 8 | 1.947e-04 2.709e+01 0.0994 | 2.083e-04 7.706e+01 0.3378
 9 | none (series stopped) | 1.255e-04 2.772e+04 6.9378
10 | none (series stopped) | none (series stopped)
matched cut 2*lam_corner 4.74e-06 1/(Ha bohr): K=8
Pn truncated 27.0949, penalty at equal E 25.5209 Ha^2 bohr
self-consistent K=8: E-E_HF 1.948e-04 Ha, Pn 27.0829 Ha^2 bohr
self-consistent: eta 0.1003 Ha, last |dc| 1.2e-12 Ha bohr^0.5
corner: E -14.5626143 Ha, E-E_HF 0.00538 eV, eta 2.218 eV
matched truncation: E-E_HF 0.00530 eV, eta 2.704 eV
finished without a failed check
```
